\section*{Low-Field Hall Density of Two Parallel Electron Layers}

\section*{Problem}

A semiconductor film contains two electron layers that conduct in parallel. Their sheet densities and drift mobilities are
\[
n_1=1\times10^{12}\ \text{cm}^{-2},\quad \mu_1=5000\ \text{cm}^2/\text{Vs},\qquad
n_2=1\times10^{13}\ \text{cm}^{-2},\quad \mu_2=100\ \text{cm}^2/\text{Vs}.
\]
A Hall measurement is evaluated as if there were a single layer, so that the reported density is $n_H=1/(e|R_H|)$.

\begin{enumerate}
\item[(a)] Show that in a low magnetic field $n_H\approx1.43\times10^{12}\ \text{cm}^{-2}$.
\item[(b)] Explain why this is far below the total density, and find when the two would agree.
\item[(c)] Find $n_H$ at any field within classical transport, and from it the meaning of ``low field''.
\item[(d)] Find how the result changes if the relaxation time depends on energy.
\end{enumerate}

\section*{Assumptions and conventions}

Each layer is isotropic. In parts (a) to (c) it has one relaxation time $\tau_i$ and mobility $\mu_i=e\tau_i/m_i$, with $e>0$. Both layers are contacted and have the same in-plane electric field $\mathbf E$. The magnetic field $B$ points along $z$, and the applied current flows along $x$. $\mathbf J$ is the current per unit width, summed over the layers. The Hall coefficient is $R_H=E_y/(J_xB)$, measured with total $J_y=0$; it is negative for electrons.

Three sums recur:
\[
N=n_1+n_2,\qquad P=n_1\mu_1+n_2\mu_2,\qquad Q=n_1\mu_1^2+n_2\mu_2^2 .
\]

\section*{(a) The low-field Hall density}

In the steady state, friction balances the electric and magnetic forces on the drifting electrons, $m_i\mathbf v_i/\tau_i=-e(\mathbf E+\mathbf v_i\times\mathbf B)$. Since $\mathbf v\times\mathbf B=(v_yB,\,-v_xB)$, this reads
\begin{align}
v_{ix}&=-\mu_i(E_x+Bv_{iy}), \label{vx}\\
v_{iy}&=-\mu_i(E_y-Bv_{ix}). \label{vy}
\end{align}
Without a magnetic field, $J_y=0$ requires $E_y=0$. Both $E_y$ and $v_{iy}$ are therefore at least of first order in $B$, and the term $Bv_{iy}$ in \eqref{vx} is of second order. To first order,
\[
v_{ix}=-\mu_iE_x,\qquad v_{iy}=-\mu_i(E_y+\mu_iBE_x).
\]
Each layer carries $\mathbf J_i=-en_i\mathbf v_i$. Adding the layers gives
\begin{equation}
J_x=ePE_x,\qquad J_y=ePE_y+eQBE_x .
\end{equation}
The condition $J_y=0$ applies to the sum, because the voltage probes draw no net current. It yields $E_y=-(Q/P)BE_x$, and division by $J_xB$ gives
\begin{equation}
R_H=-\frac{Q}{eP^2},\qquad
n_H=\frac{P^2}{Q}=\frac{(n_1\mu_1+n_2\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}.
\label{low}
\end{equation}

For the given layers,
\begin{align*}
P&=(5\times10^{15}+1\times10^{15})\ (\text{Vs})^{-1}=6\times10^{15}\ (\text{Vs})^{-1},\\
Q&=(2.5\times10^{19}+1\times10^{17})\ \text{cm}^2/(\text{Vs})^2=2.51\times10^{19}\ \text{cm}^2/(\text{Vs})^2,\\
n_H&=\frac{3.6\times10^{31}}{2.51\times10^{19}}\ \text{cm}^{-2}=1.43\times10^{12}\ \text{cm}^{-2}=1.43\times10^{16}\ \text{m}^{-2}.
\end{align*}
This is the required result.

The individual transverse currents do not vanish. Inserting $E_y$ into the current of layer 1 gives
\[
J_{1y}=en_1\mu_1BE_x\left(\mu_1-\frac QP\right)
=eBE_x\,\frac{n_1n_2\mu_1\mu_2(\mu_1-\mu_2)}{P},
\]
where $\mu_1P-Q=n_2\mu_2(\mu_1-\mu_2)$ was used. Layer 2 carries the opposite current. The loop closes by charge passing between the layers near the edges of the film, so the assumption of a common field requires that this exchange be easy. If the current and voltage contacts all reach the fast layer alone and no charge is exchanged, the measurement gives $n_H=n_1$ instead. If the current enters both layers but no charge is exchanged across the width, each layer builds its own Hall field $-\mu_iBE_x$. Probes on the fast layer then read $P/\mu_1=1.2\times10^{12}\ \text{cm}^{-2}$, and probes on the slow layer read $P/\mu_2=6\times10^{13}\ \text{cm}^{-2}$.

\section*{(b) Why the total density is not measured}

With $x=n_2\mu_2/(n_1\mu_1)$, equation \eqref{low} becomes
\[
n_H=n_1\frac{(1+x)^2}{1+x\mu_2/\mu_1}
=10^{12}\ \text{cm}^{-2}\times\frac{1.44}{1.004},\qquad x=0.2 .
\]
A layer enters the current with weight $n_i\mu_i$, but the Hall response with weight $n_i\mu_i^2$: one factor of mobility sets the drift along $x$, and the second sets the response to the magnetic force produced by that drift. The slow layer holds ten times as many electrons as the fast one. It carries 16.7\% of the current and supplies 0.4\% of $Q$. It thus raises the numerator by 44\% relative to the fast layer alone and leaves the denominator almost unchanged.

The comparison with the total density follows from
\begin{align}
NQ-P^2
&=n_1^2\mu_1^2+n_1n_2\mu_2^2+n_1n_2\mu_1^2+n_2^2\mu_2^2\nonumber\\
&\quad-n_1^2\mu_1^2-2n_1n_2\mu_1\mu_2-n_2^2\mu_2^2\nonumber\\
&=n_1n_2(\mu_1-\mu_2)^2\ge0 .
\label{gap}
\end{align}
Hence $n_H=P^2/Q\le N$, with equality for two occupied layers only if their mobilities are equal. Here $N=1.1\times10^{13}\ \text{cm}^{-2}$, which is 7.67 times $n_H$. In the opposite limit, $\mu_2\to0$ at fixed densities, the slow layer drops out and $n_H\to n_1$.

The single-layer evaluation also gives a mobility. The sheet resistance is $R_s=1/(eP)=1040\ \Omega$ per square, and $R_H=-435\ \text{m}^2/\text{C}$. Their ratio is
\[
\mu_H=\frac{|R_H|}{R_s}=\frac QP=4183\ \text{cm}^2/\text{Vs},
\]
a value belonging to neither layer. The two measured quantities fix $P$ and $Q$, which is not enough to determine two densities and two mobilities.

\section*{(c) Any classical field}

Now keep all powers of $B$. Define $\mathcal E=E_x+iE_y$, $\mathcal J=J_x+iJ_y$ and $w_i=v_{ix}+iv_{iy}$. Adding \eqref{vx} to $i$ times \eqref{vy}, and using $v_{iy}-iv_{ix}=-iw_i$, gives
\[
w_i=-\mu_i(\mathcal E-iBw_i)
\quad\Longrightarrow\quad
w_i=-\frac{\mu_i\mathcal E}{1-i\mu_iB}.
\]
The total current is $\mathcal J=S\mathcal E$, where
\[
S=\frac{en_1\mu_1}{1-i\mu_1B}+\frac{en_2\mu_2}{1-i\mu_2B}
=\frac{e(P-i\mu_1\mu_2BN)}{(1-i\mu_1B)(1-i\mu_2B)} .
\]
With $J_y=0$, $\mathcal J=J_x$ is real and $E_y=J_x\,\mathrm{Im}(1/S)$. Multiplying the numerator and denominator of $1/S$ by $P+i\mu_1\mu_2BN$ makes the denominator $e[P^2+(\mu_1\mu_2BN)^2]$. The imaginary part of the new numerator is
\begin{align*}
&(1-\mu_1\mu_2B^2)\mu_1\mu_2BN-(\mu_1+\mu_2)BP\\
&\qquad=-B\left[(\mu_1+\mu_2)P-\mu_1\mu_2N+(\mu_1\mu_2B)^2N\right]\\
&\qquad=-B\left[Q+(\mu_1\mu_2B)^2N\right],
\end{align*}
because $(\mu_1+\mu_2)P=Q+\mu_1\mu_2N$. Therefore
\begin{equation}
n_H(B)=\frac{P^2+(\mu_1\mu_2BN)^2}{Q+(\mu_1\mu_2B)^2N}
=\frac{P^2}{Q}\,\frac{1+(B/B_1)^2}{1+(B/B_2)^2},
\label{field}
\end{equation}
with
\[
B_1=\frac{P}{\mu_1\mu_2N},\qquad B_2=\frac{\sqrt{Q/N}}{\mu_1\mu_2}.
\]
By \eqref{gap}, $B_2/B_1=\sqrt{NQ}/P\ge1$. The low-field formula thus holds for $B\ll B_1$, and $n_H$ tends to $N$ for $B\gg B_2$.

In SI units $\mu_1\mu_2=0.5\times0.01\ \text{T}^{-2}=0.005\ \text{T}^{-2}$, since $1\ \text{m}^2/\text{Vs}=1\ \text{T}^{-1}$. The example has $B_1=10.9$ T and $B_2=30.2$ T. At 0.5 T the Hall density is 0.18\% above its zero-field limit, although $\mu_1B=0.25$ is not very small. At 1 T it is $1.44\times10^{12}\ \text{cm}^{-2}$, and at 10 T it is $2.38\times10^{12}\ \text{cm}^{-2}$, still far from $N$. For relaxation times independent of energy, and with $\mu_1$ the larger of the two mobilities, the condition $\mu_1B\ll1$ is sufficient but stricter than necessary: $P/N$ is a mean mobility and cannot be smaller than $\mu_2$, so $B_1\ge1/\mu_1$.

Equation \eqref{field} leaves out Landau quantization. For a mass of $0.067\,m_e$ at 300 K, the Landau spacing divided by $k_BT$ is 0.033 at 0.5 T and 0.67 at 10 T. The classical description is therefore reasonable at the lower field. At the higher one $\mu_1B=5$, so the density of states may split into Landau levels, even though thermal smearing hides the Shubnikov--de Haas oscillations at 300 K. The scattering itself may then depend on the field, which the model leaves out. In GaAs, for example, the optical-phonon energy of about 36 meV equals twice the Landau spacing near 10.5 T, a magnetophonon resonance that does not need a sharp Fermi edge. The limit $n_H\to N$ lies at still higher fields and should be read as a property of the classical model.

\section*{(d) Energy-dependent relaxation}

Let the relaxation time in a layer depend on the electron energy $\varepsilon$, with one parabolic subband of mass $m$ and constant density of states $D$. Write the distribution as $f_0+f_1$, where $f_0$ is the Fermi function and $f_1=f_0'(\varepsilon)\,\mathbf v\cdot\mathbf a(\varepsilon)$. The steady Boltzmann equation, linear in $\mathbf E$, is
\[
ef_0'\,\mathbf v\cdot\mathbf E+\frac em(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf v}f_1=\frac{f_1}{\tau(\varepsilon)} .
\]
Velocity gradients of functions of $\varepsilon$ are parallel to $\mathbf v$ and drop out of the magnetic term. What remains is $(\mathbf v\times\mathbf B)\cdot\mathbf a=\mathbf v\cdot(\mathbf B\times\mathbf a)$, so
\[
\mathbf a=\tau\left(e\mathbf E+\frac em\mathbf B\times\mathbf a\right).
\]
In complex notation $\mathbf B\times\mathbf a$ becomes $iB(a_x+ia_y)$. With $\mu_\varepsilon=e\tau(\varepsilon)/m$ this gives $a_x+ia_y=m\mu_\varepsilon\mathcal E/(1-i\mu_\varepsilon B)$. The current is $-e$ times the sum of $\mathbf vf_1$ over states. The angular average of $v_x^2$ is $\varepsilon/m$, hence
\[
\mathcal J=e\mathcal E\int_0^\infty D\,\varepsilon(-f_0')\frac{\mu_\varepsilon}{1-i\mu_\varepsilon B}\,d\varepsilon
=en\left\langle\frac{\mu_\varepsilon}{1-i\mu_\varepsilon B}\right\rangle\mathcal E .
\]
Here $\langle\cdot\rangle$ is the average with weight $\varepsilon(-f_0')$; its normalization follows from $\int D\varepsilon(-f_0')d\varepsilon=\int Df_0\,d\varepsilon=n$ by partial integration.

When $\mu_\varepsilon B\ll1$ at the energies that carry the current, the bracket is, to first order in $B$, $\langle\mu_\varepsilon\rangle+iB\langle\mu_\varepsilon^2\rangle$. The drift mobility is $\mu=\langle\mu_\varepsilon\rangle$, so $P$ keeps its form, while each term of $Q$ acquires a Hall factor:
\begin{equation}
n_H=\frac{P^2}{r_1n_1\mu_1^2+r_2n_2\mu_2^2},\qquad
r_i=\frac{\langle\tau_i^2\rangle}{\langle\tau_i\rangle^2}\ge1 .
\end{equation}
At fixed densities and drift mobilities, an energy-dependent relaxation time can only lower the low-field value of $n_H$.

As an illustrative case, not an upper bound, take $\tau_1\propto\varepsilon$ and $r_2=1$. Treat the fast layer as a single subband, although a real channel at 300 K may also fill higher ones. With the mass above, its Fermi energy at zero temperature is 35.7 meV, while $k_BT$ at 300 K is 25.9 meV, so the layer is partly degenerate. The average gives $r_1=1.30$ and $n_H=1.1\times10^{12}\ \text{cm}^{-2}$, which is 23\% below the value for $r_1=1$. A steeper law, $\tau_1\propto\varepsilon^{3/2}$, gives $r_1=1.69$ and $n_H=0.85\times10^{12}\ \text{cm}^{-2}$. The single-subband treatment also matters. In a GaAs/AlGaAs well at this density and 300 K roughly a third of the electrons can sit in higher subbands, which makes the gas less degenerate. For $\tau_1\propto\varepsilon$, with $\varepsilon$ the in-plane kinetic energy in each subband, $r_1$ then rises to about 1.4, toward its nondegenerate value 1.5, and $n_H$ falls to about $1.0\times10^{12}\ \text{cm}^{-2}$. The figure $1.43\times10^{12}\ \text{cm}^{-2}$ therefore presupposes a Hall factor close to one in the fast layer.

\section*{Relation to a real structure}

The fast layer is modelled on the channel of a modulation-doped GaAs/AlGaAs structure at room temperature, and the slow layer on unwanted conduction in the doped material. The densities and mobilities are round values chosen for illustration. Two limits apply. At a mobility as low as $\mu_2$, the mean free path in a thick doped layer can be shorter than the inverse wave number of the electrons, and the drift model is then not justified for that layer. In the channel, scattering by optical phonons exchanges energies comparable with $k_BT$, so a relaxation time $\tau(\varepsilon)$ is itself an approximation. At fixed densities, differentiation of \eqref{low} gives
\[
\frac{\partial n_H}{\partial\mu_2}
=\frac{2n_2P}{Q^2}(Q-\mu_2P)
=\frac{2n_1n_2\mu_1P}{Q^2}(\mu_1-\mu_2),
\]
so a higher $\mu_2$, up to $\mu_1$, would move the reading further above $n_1$. Of the departures sized here, the field correction at 0.5 T is negligible if the relaxation times do not depend on energy; for $\tau_1\propto\varepsilon$ it grows to about 4\%. The Hall factor can matter at the level of tens of per cent if the relaxation time of the fast layer depends strongly on energy. So can the contacts: if they all reach only the fast layer and no charge is exchanged, the reading falls by 30\% from the two-layer value. The numerical output below lists the values of the main calculation.

\section*{Computed values}
\begin{verbatim}
layer 1 density: 1.000e+12 cm^-2
layer 1 mobility: 5000 cm2/Vs
layer 1 share of current: 83.33 %
layer 1 share of Hall weight: 99.60 %
layer 2 density: 1.000e+13 cm^-2
layer 2 mobility: 100 cm2/Vs
layer 2 share of current: 16.67 %
layer 2 share of Hall weight: 0.40 %
P = sum n mu: 6.000e+15 1/(V s)
Q = sum n mu^2: 2.510e+19 cm2/(V s)^2
x = n2 mu2/(n1 mu1): 0.200
(1+x)^2: 1.4400
1 + x mu2/mu1: 1.0040
low-field Hall density: 1.4343e+12 cm^-2
same, in SI: 1.4343e+16 m^-2
total density: 1.100e+13 cm^-2
total / Hall density: 7.67
sheet resistance: 1040.3 ohm per square
Hall coefficient: -435.2 m2/C
Hall mobility Q/P: 4183 cm2/Vs
Hall density at 0.5 T: 1.4369e+12 cm^-2
Hall density at 1 T: 1.4447e+12 cm^-2
Hall density at 10 T: 2.3788e+12 cm^-2
mu1 B at 0.5 T: 0.250
relative shift at 0.5 T: 0.183 %
numerator terms equal at: 10.9 T
denominator terms equal at: 30.2 T
temperature: 300 K
thermal energy kT: 25.85 meV
assumed mass, fast layer: 0.067 m_e
Fermi energy at T=0, fast layer: 35.7 meV
Fermi energy / kT: 1.38
chemical potential / kT: 1.09
Hall factor r1 for tau ~ E: 1.299
Hall density with r1, r2=1: 1.105e+12 cm^-2
Landau spacing / kT at 0.5 T: 0.033
Landau spacing / kT at 10 T: 0.668
\end{verbatim}
